# Lowering the HfO2 vacancy energy with hafnium or silicon: a numerical check

```python
# Result under test: equilibrium of HfO2 with a metal M and its dioxide MO2
# lowers the neutral oxygen-vacancy formation energy, relative to O2 gas, by
#     L_M = |H(MO2)| / 2      (enthalpies only),
# where H is the formation enthalpy per formula unit and M is Hf or Si.
# At temperature T and oxygen pressure p the lowering becomes
#     L_M - T (S_gas - S_solid) / 2 + (k T / 2) ln(p / p0),
# S_gas: entropy of O2 at p0 = 1 bar; S_solid: oxide minus metal entropy.
# Energies are in eV. Material inputs are rough values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog

k_eV = const.k / const.e
kJ_per_eV = const.e * const.N_A / 1000.0
J_per_molK = const.e * const.N_A      # converts eV/K to J/(mol K)

# Rough formation enthalpies, eV per formula unit
H_HfO2, H_SiO2, H_HfSi2 = -12.0, -9.4, -2.0
H_silicate_from_oxides = -0.2         # HfO2 + SiO2 -> HfSiO4

# ---- Derived formulas ----
L_Hf = -H_HfO2 / 2
L_Si = -H_SiO2 / 2
L_Si_no_oxide = (-H_HfO2 + H_HfSi2) / 2
L_Si_silicate = -(H_SiO2 + H_silicate_from_oxides) / 2
silicide_margin = H_HfSi2 + H_SiO2 - H_HfO2


# ---- Independent road: minimum energy of a closed box of atoms ----
def equilibrium(atoms, silicide=H_HfSi2, with_silicate=False):
    """Minimum energy and phase amounts for atoms = (Hf, Si, O)."""
    phases = {
        "Hf": ((1, 0, 0), 0.0),
        "Si": ((0, 1, 0), 0.0),
        "O2": ((0, 0, 2), 0.0),
        "HfO2": ((1, 0, 2), H_HfO2),
        "SiO2": ((0, 1, 2), H_SiO2),
        "HfSi2": ((1, 2, 0), silicide),
    }
    if with_silicate:
        energy = H_HfO2 + H_SiO2 + H_silicate_from_oxides
        phases["HfSiO4"] = ((1, 1, 4), energy)
    composition = np.array([v[0] for v in phases.values()], float).T
    energies = np.array([v[1] for v in phases.values()])
    res = linprog(energies, A_eq=composition, b_eq=atoms,
                  bounds=(0, None), method="highs")
    assert res.success
    return res.fun, dict(zip(phases, res.x))


def energy_of_added_oxygen(atoms, **options):
    more = (atoms[0], atoms[1], atoms[2] + 1)
    return equilibrium(more, **options)[0] - equilibrium(atoms, **options)[0]


gas_box = (10, 10, 60)
hf_box = (10, 0, 10)
si_box = (10, 40, 26)
si_box_no_oxide = (10, 40, 16)
gas_energy = energy_of_added_oxygen(gas_box)
box_L_Hf = gas_energy - energy_of_added_oxygen(hf_box)
box_L_Si = gas_energy - energy_of_added_oxygen(si_box)
box_L_no_oxide = gas_energy - energy_of_added_oxygen(si_box_no_oxide)
box_L_silicate = gas_energy - energy_of_added_oxygen(
    si_box, with_silicate=True)
assert abs(box_L_Hf - L_Hf) < 1e-7
assert abs(box_L_Si - L_Si) < 1e-7
assert abs(box_L_no_oxide - L_Si_no_oxide) < 1e-7
assert abs(box_L_silicate - L_Si_silicate) < 1e-7

# Phases claimed to coexist must be those chosen by the minimization
si_phases = equilibrium(si_box)[1]
assert min(si_phases[x] for x in ("Si", "SiO2", "HfO2")) > 0.1
assert si_phases["HfSi2"] < 1e-7 and silicide_margin > 0
no_oxide_phases = equilibrium(si_box_no_oxide)[1]
assert min(no_oxide_phases[x] for x in ("Si", "HfSi2", "HfO2")) > 0.1
assert no_oxide_phases["SiO2"] < 1e-7
# Control: a silicide bound by 4 eV must destroy HfO2 in the same box
strong_silicide = -4.0
control = equilibrium(si_box, silicide=strong_silicide)[1]
assert strong_silicide + H_SiO2 - H_HfO2 < 0
assert control["HfO2"] < 1e-7

# ---- Oxygen gas from its energy levels ----
T_room, T_anneal = 298.15, 1300.0
p0 = 1e5
p_low = 1e-3 * const.torr
mass_O2 = 2 * 15.999 * const.atomic_mass
bond_length = 1.2e-10                 # rough, m
wavenumber = 1600e2                   # rough, 1/m
inertia = mass_O2 * bond_length**2 / 4
theta_rot = const.hbar**2 / (2 * inertia * const.k)
theta_vib = const.h * const.c * wavenumber / const.k


def mu_gas(T, p):
    """Chemical potential of O2 in eV, energies from the vibrational ground."""
    N = np.arange(1, 400, 2)          # only odd levels exist for 16-O2
    q_rot = np.sum((2 * N + 1) * np.exp(-N * (N + 1) * theta_rot / T))
    q_vib = 1 / (1 - np.exp(-theta_vib / T))
    wave = (2 * np.pi * mass_O2 * const.k * T / const.h**2) ** 1.5
    return -k_eV * T * np.log(3 * q_rot * q_vib * wave * const.k * T / p)


dT = 0.1
S_gas = -(mu_gas(T_room + dT, p0) - mu_gas(T_room - dT, p0)) / (2 * dT)
x = theta_vib / T_room
wave_room = (2 * np.pi * mass_O2 * const.k * T_room / const.h**2) ** 1.5
S_closed = k_eV * (np.log(wave_room * const.k * T_room / p0) + 2.5
                   + np.log(T_room / (2 * theta_rot)) + 1
                   + x / np.expm1(x) - np.log(-np.expm1(-x)) + np.log(3))
assert abs(S_gas - S_closed) * J_per_molK < 0.02

# Heat content of the gas between 0 K and room temperature, per O atom
heat_per_O = (mu_gas(T_room, p0) + T_room * S_gas) / 2
assert abs(heat_per_O / (1.75 * k_eV * T_room) - 1) < 0.01

# ---- Lowering relative to hot oxygen ----
S_solid = 20.0 / J_per_molK           # rough, same for both oxides
entropy_loss = T_anneal * (S_gas - S_solid) / 2
pressure_loss = -k_eV * T_anneal * np.log(p_low / p0) / 2
mu_difference = (mu_gas(T_anneal, p0) - mu_gas(T_anneal, p_low)) / 2
assert abs(pressure_loss - mu_difference) < 1e-9

# Heat-capacity change: two classical lattice atoms replace a rigid O2 gas
dCp = (6.0 - 3.5) * k_eV
dH_heat = quad(lambda T: dCp, T_room, T_anneal)[0]
dS_heat = quad(lambda T: dCp / T, T_room, T_anneal)[0]
Cp_shift = -(dH_heat - T_anneal * dS_heat) / 2
Cp_formula = dCp * (T_anneal * np.log(T_anneal / T_room)
                    - (T_anneal - T_room)) / 2
assert abs(Cp_shift - Cp_formula) < 1e-9

# ---- Oxygen dissolved in Hf: one interstitial site per Hf atom ----
O_atomic_fraction = 0.20              # rough saturation
filling = O_atomic_fraction / (1 - O_atomic_fraction)
repulsion = 1.0                       # chosen mean-field parameter, eV


def solution_free_energy(n_Hf, n_O):
    f = n_O / n_Hf
    mixing = n_O * np.log(f) + (n_Hf - n_O) * np.log(1 - f)
    return repulsion * n_O**2 / (2 * n_Hf) + k_eV * T_anneal * mixing


step = 1e-4
mu_Hf_numeric = (solution_free_energy(1 + step, filling)
                 - solution_free_energy(1 - step, filling)) / (2 * step)
mu_Hf = (-repulsion * filling**2 / 2
         + k_eV * T_anneal * np.log(1 - filling))
assert abs(mu_Hf - mu_Hf_numeric) < 1e-6
solution_shift = mu_Hf / 2

# Half a unit in the last digit of each rough enthalpy, per O atom
round_Hf, round_Si = 0.5 / 2, 0.05 / 2


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (rough values)")
show("Formation enthalpy HfO2", H_HfO2, "eV per formula unit", 1)
show("Formation enthalpy SiO2", H_SiO2, "eV per formula unit", 1)
show("Formation enthalpy HfSi2", H_HfSi2, "eV per formula unit", 1)
show("HfSiO4 from the two oxides", H_silicate_from_oxides, "eV", 1)
print("MAIN RESULTS (enthalpies only)")
show("Lowering, Hf metal", L_Hf, "eV")
show("Lowering, Hf metal", L_Hf * kJ_per_eV, "kJ per mol O", 0)
show("Lowering, Si with SiO2", L_Si, "eV")
show("Lowering, Si with SiO2", L_Si * kJ_per_eV, "kJ per mol O", 0)
show("Extra lowering of Hf over Si", L_Hf - L_Si, "eV")
print("CLOSED-BOX CHECK")
show("Box lowering, Hf", box_L_Hf, "eV")
show("Box lowering, Si with SiO2", box_L_Si, "eV")
show("HfO2 units left in silicon box", si_phases["HfO2"], "units", 1)
show("Control silicide enthalpy", strong_silicide, "eV", 1)
show("HfO2 units left in control", abs(control["HfO2"]), "units", 1)
print("SILICON CONTACT")
show("Cost of HfO2 + 3Si -> HfSi2 + SiO2", silicide_margin, "eV")
show("Lowering, Si with HfSi2, no SiO2", L_Si_no_oxide, "eV")
show("Lowering, Si with HfSiO4", L_Si_silicate, "eV")
print("HOT OXYGEN")
show("Room temperature", T_room, "K")
show("Anneal temperature", T_anneal, "K", 0)
show("O2 bond length (rough)", bond_length * 1e9, "nm")
show("O2 vibration (rough)", wavenumber / 100, "1/cm", 0)
show("O2 entropy, room temperature, 1 bar", S_gas * J_per_molK,
     "J/(mol K)", 1)
show("Solid entropy change (rough)", S_solid * J_per_molK, "J/(mol K)", 0)
show("Entropy reduces lowering by", entropy_loss, "eV")
show("Hf lowering at anneal, O2 at 1 bar", L_Hf - entropy_loss, "eV")
show("Si lowering at anneal, O2 at 1 bar", L_Si - entropy_loss, "eV")
show("Low oxygen pressure", p_low / const.torr * 1000, "mTorr", 1)
show("Low pressure reduces lowering by", pressure_loss, "eV")
show("Hf lowering at anneal, low pressure",
     L_Hf - entropy_loss - pressure_loss, "eV")
show("Si lowering at anneal, low pressure",
     L_Si - entropy_loss - pressure_loss, "eV")
print("SMALLER NEGLECTED EFFECTS")
show("Heat-capacity change raises lowering by", Cp_shift, "eV")
show("O2 heat content from 0 K, per O", heat_per_O, "eV", 3)
show("Oxygen atomic fraction in Hf (rough)", O_atomic_fraction, "(no unit)")
show("Filled interstitial fraction", filling, "(no unit)")
show("Chosen O-O repulsion parameter", repulsion, "eV", 1)
show("Hf chemical potential shift", mu_Hf, "eV", 3)
show("Change of Hf lowering by dissolved O", solution_shift, "eV", 3)
show("Input rounding, Hf lowering, +/-", round_Hf, "eV")
show("Input rounding, Si lowering, +/-", round_Si, "eV", 3)
print("verified")
```

Output:

```
INPUTS (rough values)
Formation enthalpy HfO2: -12.0 eV per formula unit
Formation enthalpy SiO2: -9.4 eV per formula unit
Formation enthalpy HfSi2: -2.0 eV per formula unit
HfSiO4 from the two oxides: -0.2 eV
MAIN RESULTS (enthalpies only)
Lowering, Hf metal: 6.00 eV
Lowering, Hf metal: 579 kJ per mol O
Lowering, Si with SiO2: 4.70 eV
Lowering, Si with SiO2: 453 kJ per mol O
Extra lowering of Hf over Si: 1.30 eV
CLOSED-BOX CHECK
Box lowering, Hf: 6.00 eV
Box lowering, Si with SiO2: 4.70 eV
HfO2 units left in silicon box: 10.0 units
Control silicide enthalpy: -4.0 eV
HfO2 units left in control: 0.0 units
SILICON CONTACT
Cost of HfO2 + 3Si -> HfSi2 + SiO2: 0.60 eV
Lowering, Si with HfSi2, no SiO2: 5.00 eV
Lowering, Si with HfSiO4: 4.80 eV
HOT OXYGEN
Room temperature: 298.15 K
Anneal temperature: 1300 K
O2 bond length (rough): 0.12 nm
O2 vibration (rough): 1600 1/cm
O2 entropy, room temperature, 1 bar: 205.0 J/(mol K)
Solid entropy change (rough): 20 J/(mol K)
Entropy reduces lowering by: 1.25 eV
Hf lowering at anneal, O2 at 1 bar: 4.75 eV
Si lowering at anneal, O2 at 1 bar: 3.45 eV
Low oxygen pressure: 1.0 mTorr
Low pressure reduces lowering by: 0.76 eV
Hf lowering at anneal, low pressure: 4.00 eV
Si lowering at anneal, low pressure: 2.70 eV
SMALLER NEGLECTED EFFECTS
Heat-capacity change raises lowering by: 0.10 eV
O2 heat content from 0 K, per O: 0.045 eV
Oxygen atomic fraction in Hf (rough): 0.20 (no unit)
Filled interstitial fraction: 0.25 (no unit)
Chosen O-O repulsion parameter: 1.0 eV
Hf chemical potential shift: -0.063 eV
Change of Hf lowering by dissolved O: -0.032 eV
Input rounding, Hf lowering, +/-: 0.25 eV
Input rounding, Si lowering, +/-: 0.025 eV
verified
```
